# Stacking-fault energies of 3C-SiC from a third-neighbour Ising chain: verification in Python

```python
"""
Stacking-fault energies of 3C-SiC from an Ising chain.
A spin s=+1 marks a bilayer step A->B->C->A, and s=-1 the reverse step.
Energy per in-plane cell: E = -sum_i [sum_n J_n s_i s_(i+n)
                                   + K s_i s_(i+1) s_(i+2) s_(i+3)].
Result under test, for K=0 and n<=3, relative to the uniform 3C chain:
  intrinsic fault (one reversed spin):           4 (J1 + J2 + J3)
  extrinsic fault (two adjacent reversed spins): 4 (J1 + 2 J2 + 2 J3)
J4 and K are kept in the symbolic sums to size what the model neglects.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar

J1, J2, J3, J4, K = sp.symbols("J1 J2 J3 J4 K")
V2, V3, V4 = sp.symbols("V2 V3 V4")
RING = 24


def ring_energy(spins):
    """Sum the energy definition over a closed chain."""
    n = len(spins)
    total = sp.Integer(0)
    for distance, coupling in enumerate((J1, J2, J3, J4), 1):
        total -= coupling * sum(spins[i] * spins[(i + distance) % n]
                                for i in range(n))
    total -= K * sum(spins[i] * spins[(i + 1) % n] * spins[(i + 2) % n]
                     * spins[(i + 3) % n] for i in range(n))
    return sp.expand(total)


def flip_cost(sites):
    spins = [1] * RING
    for site in sites:
        spins[site] = -1
    return sp.expand(ring_energy(spins) - ring_energy([1] * RING))


def same(left, right):
    return sp.expand(left - right) == 0


# Geometry: construct faults from layer positions 0, 1, 2 (A, B, C).
def steps(letters):
    changes = [(b - a) % 3 for a, b in zip(letters, letters[1:])]
    assert 0 not in changes
    return [1 if change == 1 else -1 for change in changes]


def reversed_sites(letters):
    return [i for i, spin in enumerate(steps(letters)) if spin == -1]


perfect = [i % 3 for i in range(30)]
removed = perfect[:15] + perfect[16:]
inserted = perfect[:15] + [(perfect[14] + 2) % 3] + perfect[15:]
slipped = perfect[:15] + [(x + 1) % 3 for x in perfect[15:]]
slipped_twice = slipped[:16] + [(x + 1) % 3 for x in slipped[16:]]
assert len(reversed_sites(removed)) == 1
assert len(reversed_sites(slipped)) == 1
for stack in (inserted, slipped_twice):
    sites = reversed_sites(stack)
    assert len(sites) == 2 and sites[1] == sites[0] + 1

# Fault costs from complete ring sums against the derived expressions.
intrinsic = flip_cost([10])
extrinsic = flip_cost([10, 11])
no_extra = {J4: 0, K: 0}
intrinsic3 = intrinsic.subs(no_extra)
extrinsic3 = extrinsic.subs(no_extra)
assert same(intrinsic3, 4 * (J1 + J2 + J3))
assert same(extrinsic3, 4 * (J1 + 2 * J2 + 2 * J3))
assert same(intrinsic - intrinsic3, 4 * J4 + 8 * K)
assert same(extrinsic - extrinsic3, 8 * J4 + 4 * K)
for length in range(1, 7):
    run = flip_cost(range(8, 8 + length)).subs(no_extra)
    formula = 4 * sum(j * min(length, n)
                      for n, j in enumerate((J1, J2, J3), 1))
    assert same(run, formula)
for distance, coupling in enumerate((J1, J2, J3, 0), 1):
    interaction = (flip_cost([8, 8 + distance]) - 2 * intrinsic).subs(no_extra)
    assert same(interaction, -4 * coupling)

# A ring with two distant domain walls contains two twin boundaries.
two_twins = flip_cost(range(6, 18)).subs(no_extra)
assert same(two_twins, 4 * (J1 + 2 * J2 + 3 * J3))

# Polytype energies per bilayer relative to 3C.
patterns = {"2H": [1, -1], "4H": [1, 1, -1, -1],
            "6H": [1, 1, 1, -1, -1, -1]}
uniform_energy = ring_energy([1] * RING)
poly = {name: sp.expand((ring_energy(p * (RING // len(p)))
                         - uniform_energy) / RING)
        for name, p in patterns.items()}
poly3 = {name: value.subs(no_extra) for name, value in poly.items()}
assert same(poly3["2H"], 2 * J1 + 2 * J3)
assert same(poly3["4H"], J1 + 2 * J2 + J3)
assert same(poly3["6H"], (2 * J1 + 4 * J2 + 6 * J3) / 3)
assert same(intrinsic3, poly3["2H"] + 2 * poly3["4H"])
assert same(extrinsic3, 2 * poly3["4H"] + 3 * poly3["6H"])
missed_intrinsic = sp.expand(intrinsic - poly["2H"] - 2 * poly["4H"])
missed_extrinsic = sp.expand(extrinsic - 2 * poly["4H"] - 3 * poly["6H"])
assert same(missed_intrinsic, 8 * K + 4 * J4)
assert same(missed_extrinsic, 4 * J4)


# Separate microscopic model: V_d acts if layers d apart have equal positions.
def open_layer_energy(letters):
    return sum(v * sum(letters[i] == letters[i + d]
                       for i in range(len(letters) - d))
               for d, v in ((2, V2), (3, V3), (4, V4)))


def periodic_layer_energy(pattern):
    spins = pattern * (RING // len(pattern))
    letters = [0]
    for spin in spins:
        letters.append((letters[-1] + spin) % 3)
    assert letters[-1] == letters[0]
    letters.pop()
    return sum(v * sum(letters[i] == letters[(i + d) % RING]
                       for i in range(RING))
               for d, v in ((2, V2), (3, V3), (4, V4))) / RING


def layer_fault(stack):
    reference = [i % 3 for i in range(len(stack))]
    return sp.expand(open_layer_energy(stack) - open_layer_energy(reference))


layer_i, layer_x = layer_fault(removed), layer_fault(inserted)
layer_3c = periodic_layer_energy([1])
layer_poly = {name: sp.expand(periodic_layer_energy(p) - layer_3c)
              for name, p in patterns.items()}
layer_map = {J1: V2 / 2 - V3 / 2 + 3 * V4 / 8,
             J2: -V3 / 4 + V4 / 4, J3: V4 / 8, J4: 0, K: -3 * V4 / 8}
assert same(layer_i, intrinsic.subs(layer_map))
assert same(layer_x, extrinsic.subs(layer_map))
assert same(layer_x, 2 * layer_poly["4H"] + 3 * layer_poly["6H"])
layer_miss = sp.expand(layer_i - layer_poly["2H"] - 2 * layer_poly["4H"])
assert same(layer_miss, -3 * V4)

# Worked example: chosen round couplings in meV, rough lattice constant in nm.
values = {J1: 2.0, J2: -1.5, J3: -0.25}
a_nm = 0.308
e_i = float(intrinsic3.subs(values))
e_x = float(extrinsic3.subs(values))
e_twins = float(two_twins.subs(values))
poly_num = {name: float(value.subs(values)) for name, value in poly3.items()}
vector_1 = a_nm * np.array([1.0, 0.0])
vector_2 = a_nm * np.array([0.5, np.sqrt(3) / 2])
area = abs(vector_1[0] * vector_2[1] - vector_1[1] * vector_2[0])
assert np.isclose(area, np.sqrt(3) * a_nm**2 / 2, rtol=1e-12)
to_mj = const.e * 1e-3 / (area * 1e-18) * 1e3
gamma_i, gamma_x = e_i * to_mj, e_x * to_mj

# A minimum-mean cycle on eight three-spin states needs at most eight steps.
lowest = (np.inf, ())
coupling_values = [values[j] for j in (J1, J2, J3)]
uniform_number = -sum(coupling_values)
for period in range(1, 9):
    for spins in itertools.product((1, -1), repeat=period):
        s = np.array(spins)
        energy = -sum(j * np.mean(s * np.roll(s, -n))
                      for n, j in enumerate(coupling_values, 1))
        if energy - uniform_number < lowest[0] - 1e-12:
            lowest = (energy - uniform_number, spins)
assert np.isclose(lowest[0], poly_num["4H"], atol=1e-12)
assert len(lowest[1]) == 4 and sum(lowest[1]) == 0

# Neglected couplings: assumed sizes in meV.
k_size, j4_size = abs(values[J3]), 0.10
k_i = float(intrinsic.coeff(K)) * k_size
k_x = float(extrinsic.coeff(K)) * k_size
j4_i = float(intrinsic.coeff(J4)) * j4_size
j4_x = float(extrinsic.coeff(J4)) * j4_size

# Phonon estimate: six Einstein modes with an assumed fractional shift.
mode_mev, shift, mode_count = 70.0, 0.001, 6
kb_mev = const.k / const.e * 1e3


def free_energy(mode, temperature):
    thermal = kb_mev * temperature
    return mode / 2 + thermal * np.log(-np.expm1(-mode / thermal))


phonon = {}
for temperature in (300.0, 1650.0):
    direct = mode_count * (free_energy(mode_mev * (1 + shift), temperature)
                           - free_energy(mode_mev, temperature))
    occupation = 1 / np.expm1(mode_mev / (kb_mev * temperature))
    linear = mode_count * shift * mode_mev * (occupation + 0.5)
    # The neglected second-order term is of relative order of the shift.
    assert np.isclose(direct, linear, rtol=2 * shift)
    phonon[temperature] = direct

# Polar layer: minimize field energy plus the cost of induced polarization.
polarization_uc_cm2, permittivity = 2.0, 10.0
polarization = polarization_uc_cm2 * 1e-2
susceptibility = permittivity - 1
minimum = minimize_scalar(lambda x: (1 + x)**2 + x**2 / susceptibility,
                          bounds=(-1, 0), method="bounded",
                          options={"xatol": 1e-10})
assert np.isclose(minimum.fun, 1 / permittivity, rtol=1e-9)
bilayer_nm = a_nm * np.sqrt(2 / 3)
polar_thickness = 2 * bilayer_nm
polar_mj = (polarization**2 / (2 * const.epsilon_0) * minimum.fun
            * polar_thickness * 1e-9 * 1e3)

# Slip from an A site to the neighbouring B site (triangle centre).
partial_nm = np.linalg.norm((vector_1 + vector_2) / 3)
assert np.isclose(partial_nm, a_nm / np.sqrt(3), rtol=1e-12)
stress_mpa = 100.0
stress_work_mj = stress_mpa * 1e6 * partial_nm * 1e-9 * 1e3
balance_mpa = gamma_i * 1e-3 / (partial_nm * 1e-9) / 1e6

print("Chosen couplings J1, J2, J3 (meV):", *coupling_values)
print(f"In-plane lattice constant, rough input: {a_nm:.3f} nm")
print(f"In-plane cell area: {area:.5f} nm^2")
print(f"Conversion of 1 meV per cell: {to_mj:.4f} mJ/m^2")
for name, value in poly_num.items():
    print(f"{name} minus 3C: {value:.4f} meV per bilayer cell")
print(f"Intrinsic fault: {e_i:.3f} meV per cell")
print(f"Intrinsic fault: {gamma_i:.3f} mJ/m^2")
print(f"Extrinsic fault: {e_x:.3f} meV per cell")
print(f"Extrinsic fault: {gamma_x:.3f} mJ/m^2")
print(f"Adjacent-flip interaction: {e_x - 2 * e_i:.3f} meV per cell")
print(f"Two distant twin boundaries: {e_twins:.3f} meV per cell")
print("Lowest spin pattern, all periods up to 8:", lowest[1])
print(f"Its energy minus 3C: {lowest[0]:.4f} meV per bilayer cell")
print("Intrinsic energy missed by polytype fit:", missed_intrinsic)
print("Extrinsic energy missed by polytype fit:", missed_extrinsic)
print("Layer-pair model, intrinsic energy missed:", layer_miss)
print(f"Assumed four-spin coupling K: {k_size:.3f} meV")
print(f"K shift, intrinsic: {k_i:.3f} meV per cell")
print(f"K shift, extrinsic: {k_x:.3f} meV per cell")
print(f"Assumed fourth-neighbour J4: {j4_size:.3f} meV")
print(f"J4 shift, intrinsic: {j4_i:.3f} meV per cell")
print(f"J4 shift, extrinsic: {j4_x:.3f} meV per cell")
print(f"Assumed phonon energy: {mode_mev:.1f} meV; modes: {mode_count}")
print(f"Assumed phonon shift: {100 * shift:.2f} percent")
for temperature, value in phonon.items():
    print(f"Phonon term at {temperature:.0f} K: {value:.3f} meV per cell")
print(f"Assumed layer polarization: {polarization_uc_cm2:.1f} uC/cm^2")
print(f"Assumed relative permittivity: {permittivity:.1f}")
print(f"Polar layer thickness, two bilayers: {polar_thickness:.3f} nm")
print(f"Depolarization energy: {polar_mj:.3f} mJ/m^2")
print(f"Depolarization energy: {polar_mj / to_mj:.3f} meV per cell")
print(f"Partial slip length: {partial_nm:.4f} nm")
print(f"Assumed resolved shear stress: {stress_mpa:.1f} MPa")
print(f"Work of that stress: {stress_work_mj:.2f} mJ/m^2")
print(f"Stress balancing intrinsic energy: {balance_mpa:.2f} MPa")
print("checks complete")
```

Output:

```
Chosen couplings J1, J2, J3 (meV): 2.0 -1.5 -0.25
In-plane lattice constant, rough input: 0.308 nm
In-plane cell area: 0.08215 nm^2
Conversion of 1 meV per cell: 1.9502 mJ/m^2
2H minus 3C: 3.5000 meV per bilayer cell
4H minus 3C: -1.2500 meV per bilayer cell
6H minus 3C: -1.1667 meV per bilayer cell
Intrinsic fault: 1.000 meV per cell
Intrinsic fault: 1.950 mJ/m^2
Extrinsic fault: -6.000 meV per cell
Extrinsic fault: -11.701 mJ/m^2
Adjacent-flip interaction: -8.000 meV per cell
Two distant twin boundaries: -7.000 meV per cell
Lowest spin pattern, all periods up to 8: (1, 1, -1, -1)
Its energy minus 3C: -1.2500 meV per bilayer cell
Intrinsic energy missed by polytype fit: 4*J4 + 8*K
Extrinsic energy missed by polytype fit: 4*J4
Layer-pair model, intrinsic energy missed: -3*V4
Assumed four-spin coupling K: 0.250 meV
K shift, intrinsic: 2.000 meV per cell
K shift, extrinsic: 1.000 meV per cell
Assumed fourth-neighbour J4: 0.100 meV
J4 shift, intrinsic: 0.400 meV per cell
J4 shift, extrinsic: 0.800 meV per cell
Assumed phonon energy: 70.0 meV; modes: 6
Assumed phonon shift: 0.10 percent
Phonon term at 300 K: 0.240 meV per cell
Phonon term at 1650 K: 0.870 meV per cell
Assumed layer polarization: 2.0 uC/cm^2
Assumed relative permittivity: 10.0
Polar layer thickness, two bilayers: 0.503 nm
Depolarization energy: 1.136 mJ/m^2
Depolarization energy: 0.583 meV per cell
Partial slip length: 0.1778 nm
Assumed resolved shear stress: 100.0 MPa
Work of that stress: 17.78 mJ/m^2
Stress balancing intrinsic energy: 10.97 MPa
checks complete
```
